# Flat-Band Shift from Fixed Interface Charge and Its Dependence on Dielectric Thickness: a numerical check

```python
"""
Result under test: a fixed sheet charge Q (C/m^2) at the interface between a
dielectric and a semiconductor shifts the flat-band voltage by -Q/C = -Q*t/eps,
where t is the dielectric thickness, eps its permittivity and C = eps/t.

Independent road: the nonlinear Poisson-Boltzmann equation is solved through the
dielectric and the semiconductor. The flat-band voltage is the gate voltage at
which the computed surface potential is zero.
Symbols: x runs from the gate into the semiconductor; psi is the potential
relative to the neutral semiconductor bulk; PHI_MS is the work-function
difference in volts; the gate boundary value is psi(0) = V_gate - PHI_MS.
"""
import numpy as np
from scipy.constants import e, k, epsilon_0
from scipy.linalg import solve_banded
from scipy.optimize import brentq

TEMPERATURE = 300.0
VT = k * TEMPERATURE / e
PHI_MS = -0.5
EPS_FILM, EPS_INTERLAYER, EPS_SEMI = 9.0, 4.0, 12.0
ACCEPTORS = 1e23          # m^-3
INTRINSIC = 1e16          # m^-3
P0 = ACCEPTORS / 2 + np.sqrt(ACCEPTORS**2 / 4 + INTRINSIC**2)
N0 = INTRINSIC**2 / P0
NM = 1e-9
PER_CM2 = 1e4 * e         # one elementary charge per cm^2, in C/m^2
CELLS = 20                # cells in each dielectric layer
SEMI_STEPS = 400 * NM * np.diff(np.linspace(0, 1, 201)**2)


def solve(v_gate, layers, sheets=None, volume_charge=0.0):
    """Return surface potential (V) and gate charge (C/m^2).

    layers: (thickness, relative permittivity) pairs, from the gate down.
    sheets: {node index: sheet charge}; node CELLS*j is the bottom of layer j.
    volume_charge: uniform fixed charge density in all dielectric layers.
    """
    steps = np.concatenate([np.full(CELLS, d / CELLS) for d, _ in layers]
                           + [SEMI_STEPS])
    eps = np.concatenate([np.full(CELLS, r) for _, r in layers]
                         + [np.full(len(SEMI_STEPS), EPS_SEMI)]) * epsilon_0
    surface = CELLS * len(layers)
    coupling = eps / steps
    in_semi = np.arange(len(steps)) >= surface
    semi_part = np.where(in_semi, steps, 0.0)
    diel_part = np.where(in_semi, 0.0, steps)
    semi_width = (semi_part[:-1] + semi_part[1:]) / 2
    fixed = volume_charge * (diel_part[:-1] + diel_part[1:]) / 2
    for node, charge in (sheets or {}).items():
        fixed[node - 1] += charge

    psi = np.zeros(len(steps) + 1)
    psi[0] = v_gate - PHI_MS
    for _ in range(300):
        u = psi[1:-1] / VT
        mobile = e * (P0 * np.expm1(-u) - N0 * np.expm1(u))
        slope = -e / VT * (P0 * np.exp(-u) + N0 * np.exp(u))
        flux = coupling * np.diff(psi)
        residual = np.diff(flux) + fixed + mobile * semi_width
        bands = np.zeros((3, len(u)))
        bands[0, 1:] = coupling[1:-1]
        bands[1] = -(coupling[:-1] + coupling[1:]) + slope * semi_width
        bands[2, :-1] = coupling[1:-1]
        change = solve_banded((1, 1), bands, -residual)
        largest = np.max(np.abs(change))
        psi[1:-1] += change * min(1.0, 0.1 / max(largest, 1e-30))
        if largest < 1e-10:
            return psi[surface], coupling[0] * (psi[0] - psi[1])
    raise RuntimeError("Poisson solver did not converge")


def flat_band(layers, sheets=None, volume_charge=0.0):
    return brentq(lambda v: solve(v, layers, sheets, volume_charge)[0],
                  PHI_MS - 0.8, PHI_MS + 0.5, xtol=1e-12)


def capacitance(v_gate, layers, sheets=None):
    dv = 1e-3
    upper = solve(v_gate + dv, layers, sheets)[1]
    lower = solve(v_gate - dv, layers, sheets)[1]
    return (upper - lower) / (2 * dv)


def semiconductor_charge(psi_s):
    """First integral of the Poisson-Boltzmann equation."""
    u = psi_s / VT
    energy = P0 * VT * (np.expm1(-u) + u) + N0 * VT * (np.expm1(u) - u)
    return -np.sign(psi_s) * np.sqrt(2 * e * EPS_SEMI * epsilon_0 * energy)


Q = 1e12 * PER_CM2
eps_film = EPS_FILM * epsilon_0
print(f"Temperature {TEMPERATURE:.0f} K; thermal voltage {VT*1e3:.3f} mV")
print(f"Acceptors {ACCEPTORS/1e6:.1e} cm^-3; intrinsic {INTRINSIC/1e6:.1e} cm^-3")
print(f"Relative permittivity: film {EPS_FILM:.0f}, interlayer "
      f"{EPS_INTERLAYER:.0f}, semiconductor {EPS_SEMI:.0f}")
print(f"Work-function difference {PHI_MS:.3f} V")
print(f"Interface charge {Q/PER_CM2:.2e} e/cm^2 = {Q*1e2:.4f} uC/cm^2")

# Flat-band voltage against thickness, one dielectric layer.
thicknesses = np.array([2.0, 4.0, 6.0, 8.0, 10.0]) * NM
voltages = []
print("t (nm) | C (uF/cm^2) | V_FB solved (V) | shift solved (V) | -Q/C (V)")
for t in thicknesses:
    film = [(t, EPS_FILM)]
    assert abs(flat_band(film) - PHI_MS) < 1e-8
    v_fb = flat_band(film, {CELLS: Q})
    c_film = eps_film / t
    assert abs(v_fb - PHI_MS + Q / c_film) < 1e-8
    gate_charge = solve(v_fb, film, {CELLS: Q})[1]
    assert abs(gate_charge / Q + 1) < 1e-6
    voltages.append(v_fb)
    print(f"{t/NM:5.1f} | {c_film*100:.4f} | {v_fb:.5f} | "
          f"{v_fb-PHI_MS:.5f} | {-Q/c_film:.5f}")
slope, intercept = np.polyfit(thicknesses / NM, voltages, 1)
Q_from_slope = -slope / NM * eps_film
assert np.max(np.abs(np.polyval([slope, intercept], thicknesses / NM)
                     - voltages)) < 1e-8
assert abs(Q_from_slope / Q - 1) < 1e-6 and abs(intercept - PHI_MS) < 1e-7
print(f"Fitted slope {slope*1e3:.3f} mV/nm; intercept {intercept:.5f} V")
print(f"Charge from slope {Q_from_slope/PER_CM2:.4e} e/cm^2")
print(f"Gate charge at flat band, 10 nm: {gate_charge/PER_CM2:.4e} e/cm^2")
print(f"Film field at flat band {gate_charge/eps_film*1e-8:.4f} MV/cm")

# Bias relation and rigid shift of the capacitance curve, 10 nm film.
t = thicknesses[-1]
film, c_film = [(t, EPS_FILM)], eps_film / t
for bias in (-0.3, 0.0, 0.4, 1.0):
    v_gate = PHI_MS + bias
    psi_s = solve(v_gate, film, {CELLS: Q})[0]
    predicted = PHI_MS + psi_s - (Q + semiconductor_charge(psi_s)) / c_film
    assert abs(predicted - v_gate) < 2e-3  # finite grid in the semiconductor
psi_s, gate_charge = solve(PHI_MS, film, {CELLS: Q})
assert psi_s > 0.01 and -Q < gate_charge < 0
print(f"10 nm, V_gate = PHI_MS: surface potential {psi_s:.4f} V")
print(f"  gate charge {gate_charge/PER_CM2:.3e} e/cm^2, semiconductor charge "
      f"{(-Q-gate_charge)/PER_CM2:.3e} e/cm^2")
print("V_gate without Q (V) | C without Q | C with Q at V_gate-Q/C (uF/cm^2)"
      " | C with Q at same V_gate")
for bias in (-0.3, 0.0, 0.3, 0.6):
    v_gate = PHI_MS + bias
    bare = capacitance(v_gate, film)
    moved = capacitance(v_gate - Q / c_film, film, {CELLS: Q})
    unmoved = capacitance(v_gate, film, {CELLS: Q})
    assert abs(moved / bare - 1) < 1e-5
    assert abs(unmoved / bare - 1) > 1e-2
    print(f"{v_gate:.2f} | {bare*100:.4f} | {moved*100:.4f} | {unmoved*100:.4f}")

# Position of the sheet, and uniform volume charge.
middle = flat_band(film, {CELLS // 2: Q}) - PHI_MS
assert abs(middle + Q * (t / 2) / eps_film) < 1e-8
print(f"Same sheet in mid-film, 10 nm: shift {middle:.5f} V")
density = 1e24 * e
volume_shift = []
for t_volume in (5 * NM, 10 * NM):
    shift = flat_band([(t_volume, EPS_FILM)], volume_charge=density) - PHI_MS
    assert abs(shift + density * t_volume**2 / (2 * eps_film)) < 1e-8
    volume_shift.append(shift)
print(f"Volume charge {density/e/1e6:.1e} e/cm^3: shift {volume_shift[0]:.5f} V"
      f" at 5 nm, {volume_shift[1]:.5f} V at 10 nm")
print(f"  ratio on doubling thickness {volume_shift[1]/volume_shift[0]:.4f}")

# Film on an interlayer: Q at the semiconductor, Q_between under the film.
t_inter = 1 * NM
Q_between = -4e11 * PER_CM2
eps_inter = EPS_INTERLAYER * epsilon_0
stack_voltages = []
print(f"Interlayer {t_inter/NM:.1f} nm; sheet between layers "
      f"{Q_between/PER_CM2:.2e} e/cm^2")
for t in thicknesses:
    stack = [(t, EPS_FILM), (t_inter, EPS_INTERLAYER)]
    v_fb = flat_band(stack, {CELLS: Q_between, 2 * CELLS: Q})
    expected = (PHI_MS - (Q + Q_between) * t / eps_film
                - Q * t_inter / eps_inter)
    assert abs(v_fb - expected) < 1e-8
    stack_voltages.append(v_fb)
    print(f"  film {t/NM:.1f} nm: V_FB {v_fb:.5f} V")
slope, intercept = np.polyfit(thicknesses / NM, stack_voltages, 1)
Q_apparent = -slope / NM * eps_film
assert abs(Q_apparent / (Q + Q_between) - 1) < 1e-6
print(f"  slope {slope*1e3:.3f} mV/nm; intercept {intercept:.5f} V")
print(f"  charge from slope {Q_apparent/PER_CM2:.4e} e/cm^2")
print(f"  intercept minus PHI_MS {(intercept-PHI_MS)*1e3:.3f} mV")
print("checks complete")
```

Running it gives:

```
Temperature 300 K; thermal voltage 25.852 mV
Acceptors 1.0e+17 cm^-3; intrinsic 1.0e+10 cm^-3
Relative permittivity: film 9, interlayer 4, semiconductor 12
Work-function difference -0.500 V
Interface charge 1.00e+12 e/cm^2 = 0.1602 uC/cm^2
t (nm) | C (uF/cm^2) | V_FB solved (V) | shift solved (V) | -Q/C (V)
  2.0 | 3.9844 | -0.54021 | -0.04021 | -0.04021
  4.0 | 1.9922 | -0.58042 | -0.08042 | -0.08042
  6.0 | 1.3281 | -0.62063 | -0.12063 | -0.12063
  8.0 | 0.9961 | -0.66085 | -0.16085 | -0.16085
 10.0 | 0.7969 | -0.70106 | -0.20106 | -0.20106
Fitted slope -20.106 mV/nm; intercept -0.50000 V
Charge from slope 1.0000e+12 e/cm^2
Gate charge at flat band, 10 nm: -1.0000e+12 e/cm^2
Film field at flat band -0.2011 MV/cm
10 nm, V_gate = PHI_MS: surface potential 0.1273 V
  gate charge -6.329e+11 e/cm^2, semiconductor charge -3.671e+11 e/cm^2
V_gate without Q (V) | C without Q | C with Q at V_gate-Q/C (uF/cm^2) | C with Q at same V_gate
-0.80 | 0.6515 | 0.6515 | 0.5184
-0.50 | 0.4021 | 0.4021 | 0.2112
-0.20 | 0.1720 | 0.1720 | 0.1320
0.10 | 0.1204 | 0.1204 | 0.1039
Same sheet in mid-film, 10 nm: shift -0.10053 V
Volume charge 1.0e+18 e/cm^3: shift -0.02513 V at 5 nm, -0.10053 V at 10 nm
  ratio on doubling thickness 4.0000
Interlayer 1.0 nm; sheet between layers -4.00e+11 e/cm^2
  film 2.0 nm: V_FB -0.56936 V
  film 4.0 nm: V_FB -0.59349 V
  film 6.0 nm: V_FB -0.61762 V
  film 8.0 nm: V_FB -0.64175 V
  film 10.0 nm: V_FB -0.66587 V
  slope -12.063 mV/nm; intercept -0.54524 V
  charge from slope 6.0000e+11 e/cm^2
  intercept minus PHI_MS -45.238 mV
checks complete
```
